Dear colleague,

Consider an antimony-rich layer in silicon that holds more antimony than the crystal can dissolve, with its precipitates in local equilibrium with the dissolved atoms. Below I derive how fast the precipitates disappear and what profile the released antimony takes, and I end with numbers for a model layer at 1000 °C.

## Premises and conventions

Let $x$ point out of the layer into the adjoining silicon, with $x=0$ at the original edge of the layer. Concentrations are atoms per volume, averaged over a region that contains many precipitates.

1. At $t=0$ the total antimony concentration is $C_0$ for $x<0$ and zero for $x>0$. The layer is at first taken as unbounded towards negative $x$.
2. An antimony atom is either dissolved or bound in a precipitate. Precipitates do not move. Dissolved atoms obey Fick's law with one constant diffusivity $D$ on both sides of $x=0$.
3. Exchange between precipitates and solution is fast enough for local equilibrium: wherever precipitates remain, the dissolved concentration equals the solubility $C_{\rm sol}$. This holds from $t=0$ on.
4. The layer is overloaded, $C_0>C_{\rm sol}$. The temperature is constant, so $D$ and $C_{\rm sol}$ are constant. The lattice stays in place and no antimony is lost.

The total $C_0$ includes the dissolved part. The amount held in precipitates is therefore $C_0-C_{\rm sol}$, and the quantity that will fix the position of the precipitate edge in units of $\sqrt{Dt}$ is

$$r=\frac{C_{\rm sol}}{C_0-C_{\rm sol}} .$$

## Two regions and a moving edge

Antimony leaves through $x=0$, so the precipitates next to that plane dissolve first. I look for a solution in which they survive for $x<-s(t)$ and are gone for $x>-s(t)$, with $s(0)=0$ and $s$ growing.

In the region $x<-s$ the dissolved concentration is $C_{\rm sol}$ everywhere. Its gradient vanishes, so no antimony flows there, and the total stays at $C_0$.

In the region $x>-s$ all antimony is dissolved. Its concentration $C(x,t)$ obeys

$$\frac{\partial C}{\partial t}=D\,\frac{\partial^2 C}{\partial x^2},\qquad C(-s,t)=C_{\rm sol},\qquad C\to0\ \text{ for } x\to\infty. \tag{1}$$

The value at the edge follows from local equilibrium and the continuity of the dissolved concentration. The total concentration, by contrast, jumps there from $C_0$ to $C_{\rm sol}$.

One more condition is needed, because $s(t)$ is itself unknown. It comes from counting atoms. Take fixed planes at $x=-a$ and $x=b$ with $-a<-s<b$. No antimony crosses the first plane, and the flux $-D\,\partial C/\partial x$ at $b$ leaves through the second. Hence

$$\frac{d}{dt}\left[C_0(a-s)+\int_{-s}^{b}C\,dx\right]=D\left.\frac{\partial C}{\partial x}\right|_{b}.$$

The lower limit of the integral moves, so its time derivative has two parts:

$$\frac{d}{dt}\int_{-s}^{b}C\,dx=C_{\rm sol}\frac{ds}{dt}+\int_{-s}^{b}\frac{\partial C}{\partial t}\,dx .$$

By the diffusion equation the last integral is $D\,\partial C/\partial x$ at $b$ minus its value just to the right of the edge. The terms at $b$ cancel, which leaves

$$\left(C_0-C_{\rm sol}\right)\frac{ds}{dt}=-D\left.\frac{\partial C}{\partial x}\right|_{x=-s^+}. \tag{2}$$

The left side is the rate at which precipitates give up atoms, per unit area. The right side is the rate at which diffusion carries them off. The factor is $C_0-C_{\rm sol}$ and not $C_0$, because the region just cleared remains filled with dissolved antimony at $C_{\rm sol}$.

## The profile in the cleared region

The premises contain no length, apart from the combination $\sqrt{Dt}$. I therefore try a profile that depends on position and time through

$$\eta=\frac{x}{2\sqrt{Dt}},\qquad C(x,t)=F(\eta).$$

The chain rule gives

$$\frac{\partial C}{\partial t}=-\frac{1}{2}\,\frac{\eta}{t}\,F'(\eta),\qquad \frac{\partial^2 C}{\partial x^2}=\frac{1}{4Dt}F''(\eta).$$

Inserting both into the diffusion equation yields

$$F''=-2\eta F'.$$

This is a first-order equation for $F'$, with solution $F'=-Ke^{-\eta^2}$. Integrating inward from infinity, where $F$ vanishes, gives

$$F(\eta)=K\int_\eta^\infty e^{-v^2}dv=A\,\operatorname{erfc}\eta,\qquad A=\frac{\sqrt\pi}{2}K .$$

Now use the edge value. At $x=-s(t)$ the profile must equal $C_{\rm sol}$ at every time. Since $\operatorname{erfc}$ is strictly decreasing, it takes that value at one $\eta$, so $s/(2\sqrt{Dt})$ cannot change with time. Call this constant $\lambda$:

$$s(t)=2\lambda\sqrt{Dt}. \tag{3}$$

The edge lies at $\eta=-\lambda$. With $\operatorname{erfc}(-\lambda)=1+\operatorname{erf}\lambda$, the edge value fixes the amplitude,

$$A=\frac{C_{\rm sol}}{1+\operatorname{erf}\lambda},$$

and the profile is

$$C(x,t)=C_{\rm sol}\,\frac{\operatorname{erfc}\!\left(x/2\sqrt{Dt}\right)}{1+\operatorname{erf}\lambda},\qquad x>-s(t). \tag{4}$$

## The equation for the edge

It remains to satisfy the atom count (2). From (3) the edge speed is

$$\frac{ds}{dt}=\lambda\sqrt{\frac{D}{t}} .$$

From (4), using $d\operatorname{erfc}\eta/d\eta=-2e^{-\eta^2}/\sqrt\pi$, the outgoing flux at the edge is

$$-D\left.\frac{\partial C}{\partial x}\right|_{-s^+}
=D\,A\,\frac{2}{\sqrt\pi}e^{-\lambda^2}\frac{1}{2\sqrt{Dt}}
=A\,e^{-\lambda^2}\sqrt{\frac{D}{\pi t}} .$$

Both sides of (2) carry the factor $\sqrt{D/t}$, so time cancels. Substituting $A$ and rearranging gives

$$\boxed{\;\sqrt\pi\,\lambda\,e^{\lambda^2}\left(1+\operatorname{erf}\lambda\right)=\frac{C_{\rm sol}}{C_0-C_{\rm sol}}=r\;} \tag{5}$$

This equation has one solution. For $\lambda\le0$ the left side is zero or negative, while $r$ is positive. For $\lambda>0$ the factors $\lambda$, $e^{\lambda^2}$ and $1+\operatorname{erf}\lambda$ are positive and increasing, so their product rises from zero without bound and meets $r$ once.

The solution also agrees with the assumed division into regions. The edge recedes because $\lambda>0$. To its right the profile decreases with $x$ and stays below $C_{\rm sol}$, so no precipitates form there. As $t\to0$, the edge returns to $x=0$ and the concentration at any fixed $x>0$ goes to zero, as the initial state requires.

## How much antimony gets out

The dose that has crossed the original edge is the integral of (4) over positive $x$. An antiderivative of $\operatorname{erfc}\eta$ is $\eta\operatorname{erfc}\eta-e^{-\eta^2}/\sqrt\pi$, so $\int_0^\infty\operatorname{erfc}\eta\,d\eta=1/\sqrt\pi$ and

$$Q(t)=2\sqrt{\frac{Dt}{\pi}}\,\frac{C_{\rm sol}}{1+\operatorname{erf}\lambda} . \tag{6}$$

The same antiderivative provides an overall atom count. Integrating (4) from the edge outward gives

$$\int_{-s}^{\infty}C\,dx=2\sqrt{Dt}\,A\left[\frac{e^{-\lambda^2}}{\sqrt\pi}+\lambda(1+\operatorname{erf}\lambda)\right].$$

By (5) the first term equals $(C_0-C_{\rm sol})s$; by the definition of $A$ the second equals $C_{\rm sol}s$. The sum is $C_0s$, which is what the cleared region held at the start.

Equation (6) tells you what extra antimony in the layer can do. Since $0<\operatorname{erf}\lambda<1$,

$$\sqrt{\frac{Dt}{\pi}}\,C_{\rm sol}<Q(t)<2\sqrt{\frac{Dt}{\pi}}\,C_{\rm sol}$$

for every overloaded layer. Raising $C_0$ lowers $r$ and hence $\lambda$, so the dose grows, but at fixed $D$, $C_{\rm sol}$ and $t$ it can never double.

The two ends of this range correspond to simple limits:

- **Heavy overload, $C_0\gg C_{\rm sol}$.** Then $r\to0$ and (5) gives $\lambda\to r/\sqrt\pi$. The edge hardly moves on the scale $\sqrt{Dt}$, and the tail approaches $C_{\rm sol}\operatorname{erfc}(x/2\sqrt{Dt})$, the profile of a source held at the solubility.
- **Bare overload, $C_0\to C_{\rm sol}$ from above.** Then $r$ and $\lambda$ grow without bound, and the tail approaches $\frac{C_{\rm sol}}{2}\operatorname{erfc}(x/2\sqrt{Dt})$, the profile that spreads from a fully dissolved step of height $C_{\rm sol}$.

You can also compare (6) with a calculation that treats all the antimony as mobile. A mobile step of height $C_0$ spreads as $\frac{C_0}{2}\operatorname{erfc}\eta$ and sends the dose $Q_{\rm free}=C_0\sqrt{Dt/\pi}$ across $x=0$. Eliminating $C_0$ with (5) gives

$$\frac{Q}{Q_{\rm free}}=\frac{2}{1+\operatorname{erf}\lambda+e^{-\lambda^2}/(\sqrt\pi\,\lambda)} .$$

This ratio is below one. To see it, note that $v/\lambda>1$ for $v>\lambda$, so

$$\operatorname{erfc}\lambda=\frac{2}{\sqrt\pi}\int_\lambda^\infty e^{-v^2}dv<\frac{2}{\sqrt\pi}\int_\lambda^\infty\frac{v}{\lambda}e^{-v^2}dv=\frac{e^{-\lambda^2}}{\sqrt\pi\,\lambda},$$

which makes the denominator larger than $1+\operatorname{erf}\lambda+\operatorname{erfc}\lambda$, and this sum equals the numerator. Treating the precipitated atoms as mobile thus overstates the release.

## A layer of finite thickness

Suppose the layer ends at $x=-d$, at a surface through which no antimony passes. While $s<d$, the material next to this surface still contains precipitates. Its dissolved concentration is uniform and its flux zero, so the surface condition is already met and the solution above applies unchanged. The last precipitates vanish when $s=d$, at

$$t_d=\frac{d^2}{4\lambda^2D}. \tag{7}$$

Because $e^{\lambda^2}(1+\operatorname{erf}\lambda)>1$ in (5), $\lambda<r/\sqrt\pi$, and therefore

$$t_d>\frac{\pi d^2}{4D}\left(\frac{C_0-C_{\rm sol}}{C_{\rm sol}}\right)^2 .$$

In the limit of heavy overload $\lambda\to r/\sqrt\pi$, so the ratio of the two sides approaches one. There, doubling the precipitated amount makes the supply last four times as long. After $t_d$ no precipitates hold the concentration at $C_{\rm sol}$, and the derivation ends.

## Numbers for a model antimony-rich layer

Take a layer of thickness $d=$ 20 nm with total antimony concentration $C_0=$ 2 × 10²⁰ cm⁻³, sealed at its outer surface and annealed at 1000 °C for 10000 s. For this model I assume a solubility $C_{\rm sol}=$ 3 × 10¹⁹ cm⁻³ and a diffusivity $D=$ 10⁻¹⁵ cm²/s. The temperature enters through these two assumed values, so the results belong to the model.

First, the ratio on the right of (5) is $r=$ 0.176. Solving (5) numerically gives $\lambda=$ 0.0897, below the bound $r/\sqrt\pi=$ 0.0996.

Next, the diffusion scale is $2\sqrt{Dt}=$ 63.2 nm. The remaining results follow from (3), (4), (6) and (7):

| Quantity | Value |
|---|---|
| Recession of the precipitate edge, $s$ | 5.67 nm |
| Concentration at the original edge, $C(0,t)=A$ | 2.72 × 10¹⁹ cm⁻³ |
| Dose released past $x=0$, $Q$ | 9.72 × 10¹³ cm⁻² |
| Depth at which $C$ has fallen to 10¹⁸ cm⁻³ | 93.4 nm |
| Time at which the precipitates are gone, $t_d$ | 1.24 × 10⁵ s |

The edge has receded by less than the layer thickness, so the solution applies throughout this anneal. The released dose is 24.3 percent of the antimony originally in the layer. If you keep this model layer at temperature, the concentration at $x=0$ stays at the tabulated value until $t_d$, while the depth of the tail and the released dose grow as $\sqrt t$.